# The 2Ag and 1Bu States of PPP Polyenes: Full CI versus CIS: a program that tests the result

```python
# PPP polyenes, N = 4, 6, 8: H(lam) = T + lam*W, T = -sum t_b (c+c + h.c.),
# W = 1/2 sum gamma_ij q_i q_j, q_i = n_i - 1, Ohno gamma, energies in eV.
# Result under test: Delta = E(2 1Ag-) - E(1 1Bu+) is positive for lam=0 and in
# singles CI (CIS), negative in full CI at lam=1; the full-CI 2Ag state has a large
# weight wTT (>= 2 double bonds in a local triplet) which the CIS state lacks.
# States are matrices C[alpha string, beta string]. R = site reversal, J = alternancy
# (string complement). Sector key (S,R,J): Ag-=(0,1,1), Bu+=(0,-1,-1), Ag+=(0,1,-1).
import itertools as it
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import e, epsilon_0, pi
from pyscf import fci

E2 = e/(4*pi*epsilon_0)*1e10
U, TD, TS, RD, RS = 11.26, 2.40*1.07, 2.40*0.93, 1.35, 1.45
AGM, BUP, AGP, BUM = (0, 1, 1), (0, -1, -1), (0, 1, -1), (0, -1, 1)

class Chain:
    def __init__(s, N, ts=TS):
        s.N, s.n = N, N//2
        n = s.n
        xy, s.hop = np.zeros((N, 2)), np.zeros((N, N))
        for b in range(N-1):
            r, t, a = (RD, TD, pi/6) if b % 2 == 0 else (RS, ts, -pi/6)
            xy[b+1] = xy[b] + r*np.array([np.cos(a), np.sin(a)])
            s.hop[b, b+1] = s.hop[b+1, b] = -t
        s.r = np.linalg.norm(xy[:, None]-xy[None], axis=2)
        s.g = U/np.sqrt(1+(U*s.r/E2)**2)
        st = list(it.combinations(range(N), n))
        s.ix = ix = {x: k for k, x in enumerate(st)}
        s.st = np.array(st)
        s.ns = ns = len(st)
        s.E = np.zeros((N, N, ns, ns))
        for k, x in enumerate(st):
            for q in x:
                y = [o for o in x if o != q]
                for p in range(N):
                    if p not in y:
                        z = tuple(sorted(y+[p]))
                        s.E[p, q, ix[z], k] = (-1)**(x.index(q)+z.index(p))
        occ = np.array([np.diag(s.E[p, p]) for p in range(N)])
        q = occ[:, :, None]+occ[:, None, :]-1
        s.sz = 0.5*(occ[:, :, None]-occ[:, None, :])
        s.W = 0.5*np.einsum('iab,ij,jab->ab', q, s.g, q, optimize=True)
        s.cov = np.abs(q).sum(0) < 0.5
        s.T1 = np.einsum('pq,pqab->ab', s.hop, s.E)
        s.pr = np.array([ix[tuple(sorted(N-1-o for o in x))] for x in st])
        s.pj = np.array([ix[tuple(o for o in range(N) if o not in x)] for x in st])
        lv = (s.st >= n).sum(1)
        s.level = lv[:, None]+lv[None, :]
        I, T1 = sp.identity(ns, format='csr'), sp.csr_matrix(s.T1)
        T = (sp.kron(T1, I)+sp.kron(I, T1)).tocsr()
        S2 = n*sp.identity(ns*ns, format='csr')
        for p in range(N):
            for o in range(N):
                S2 = S2-sp.kron(sp.csr_matrix(s.E[p, o]), sp.csr_matrix(s.E[o, p]), format='csr')
        Wd, img = sp.diags(s.W.ravel()), {}
        for g in it.product((0, 1), repeat=3):
            a, b = np.divmod(np.arange(ns*ns), ns)
            if g[0]: a, b = s.pr[a], s.pr[b]
            if g[1]: a, b = s.pj[a], s.pj[b]
            if g[2]: a, b = b, a
            img[g] = a*ns+b
        rep = np.where(np.min(list(img.values()), axis=0) == np.arange(ns*ns))[0]
        s.sec = {}
        for ch in it.product((1, -1), repeat=3):
            rows = np.concatenate([img[g][rep] for g in img])
            vals = np.repeat([float(np.prod([c**k for c, k in zip(ch, g)])) for g in img], len(rep))
            B = sp.coo_matrix((vals, (rows, np.tile(np.arange(len(rep)), 8))),
                              shape=(ns*ns, len(rep))).tocsc()
            nr = np.sqrt(np.asarray(B.multiply(B).sum(0)).ravel())
            keep = np.where(nr > 1e-9)[0]
            if len(keep) == 0: continue
            B = (B[:, keep]@sp.diags(1/nr[keep])).tocsc()
            w, Q = eigh((B.T@S2@B).toarray())
            S = np.rint((np.sqrt(1+4*np.abs(w))-1)/2).astype(int)
            assert np.allclose(w, S*(S+1), atol=1e-8) and np.all((-1)**S == ch[2])
            Tb, Wb = (B.T@T@B).toarray(), (B.T@Wd@B).toarray()
            for x in np.unique(S):
                Y = Q[:, S == x]
                s.sec[(int(x), ch[0], ch[1])] = (B, Y, Y.T@Tb@Y, Y.T@Wb@Y)

    def state(s, key, k, lam):
        B, Y, Tb, Wb = s.sec[key]
        w, v = eigh(Tb+lam*Wb, subset_by_index=[k, k])
        return w[0], (B@(Y@v[:, 0])).reshape(s.ns, s.ns)

    def exc(s, lam):
        e0 = s.state(AGM, 0, lam)[0]
        return np.array([s.state(AGM, 1, lam)[0]-e0, s.state(BUP, 0, lam)[0]-e0])

    def energy(s, C, lam):
        return np.sum(C*(s.T1@C+C@s.T1.T+lam*s.W*C))

    def P(s, k, C):
        i, j, E = 2*k, 2*k+1, s.E
        sd = s.sz[i]*s.sz[j]*C-0.5*(E[i, j]@C@E[j, i].T+E[j, i]@C@E[i, j].T)
        return sd+12*s.sz[i]**2*s.sz[j]**2*C

    def wtt(s, C):
        none, one = C, 0*C
        for k in range(s.n):
            pn = s.P(k, none)
            one, none = one-s.P(k, one)+pn, none-pn
        return 1-np.sum(C*none)-np.sum(C*one)

    def labels(s, C):
        return np.sum(C*C[s.pr][:, s.pr]), np.sum(C*C[s.pj][:, s.pj])

    def ints(s, lam):
        g = lam*s.g
        eri = np.zeros((s.N,)*4)
        for i in range(s.N):
            for j in range(s.N): eri[i, i, j, j] = g[i, j]
        return s.hop+np.diag(-g.sum(1)+0.5*np.diag(g)), eri, 0.5*g.sum()

    def cis(s, lam):
        n, N, g = s.n, s.N, lam*s.g
        h, _, ec = s.ints(lam)
        O = eigh(s.hop)[1][:, :n]
        Pm = 2*O@O.T
        for _ in range(2000):
            F = h+np.diag(g@np.diag(Pm))-0.5*Pm*g
            ep, Cm = eigh(F)
            Pn = 2*Cm[:, :n]@Cm[:, :n].T
            if np.abs(Pn-Pm).max() < 1e-11: break
            Pm = 0.5*(Pm+Pn)
        assert np.abs(Pn-Pm).max() < 1e-11 and np.allclose(np.diag(Pn), 1, atol=1e-8)
        O = Cm[:, :n]
        V = (-1.0)**np.arange(N)[:, None]*O
        assert np.allclose(F@V, -V*ep[:n], atol=1e-7)
        s.C = np.hstack([O, V[:, ::-1]])
        s.U = np.linalg.det(s.C[s.st[:, None, :, None], s.st[None, :, None, :]])
        K = np.einsum('ri,ra,rs,sj,sb->iajb', O, V, g, O, V).reshape(n*n, -1)
        Jm = np.einsum('ri,rj,rs,sa,sb->iajb', O, O, g, V, V).reshape(n*n, -1)
        D = np.diag((-ep[:n, None]-ep[None, :n]).ravel())
        A, tr = D+2*K-Jm, np.arange(n*n).reshape(n, n).T.ravel()
        w, v = eigh(np.eye(n*n)[tr])
        out = []
        for Bm in (v[:, w < 0], v[:, w > 0]):
            a, x = eigh(Bm.T@A@Bm)
            out.append((a, Bm@x))
        assert np.allclose(np.sort(np.r_[out[0][0], out[1][0]]), eigh(A)[0], atol=1e-7)
        return 0.5*np.sum(Pn*(h+F))+ec, out[0], out[1], eigh(D-Jm)[0][0]

    def single(s, x, sign=1):
        x = x.reshape(s.n, s.n)
        v = sum(x[i, a]*s.E[s.N-1-a, i][:, 0] for i in range(s.n) for a in range(s.n))
        u, hf = s.U@v, s.U[:, 0]
        return (np.outer(u, hf)+sign*np.outer(hf, u))/np.sqrt(2)

row = lambda x, d=3: ' '.join(f'{y:.{d}f}' for y in x)
grid = [0, 0.25, 0.5, 0.75, 1.0]
print(f'e2={E2:.4f} eV A, U={U} eV, td={TD:.3f} eV, ts={TS:.3f} eV, rd={RD} A, rs={RS} A')
print('lam grid:', row(grid, 2))
for N in (4, 6, 8):
    m = Chain(N)
    n, H = m.n, m.n-1
    if N == 4:
        but = m
        pairs = ([0, 1, 0, 0], [1, 2, 2, 3])
        print('r12 r23 r13 r14 (A):', row(m.r[pairs]))
        print('gamma12 23 13 14 (eV):', row(m.g[pairs]))
    h, eri, ec = m.ints(1.0)
    if N <= 6:
        ref = eigh(fci.direct_spin1.pspace(h, eri, N, (n, n), np=500)[1])[0]+ec
        mine = np.sort(np.concatenate([eigh(x[2]+x[3])[0] for x in m.sec.values()]))
        assert np.allclose(ref, mine, atol=1e-8)
    assert abs(m.W[~m.cov].min()-(U-m.g[0, 1])) < 1e-9
    X = np.random.default_rng(1).normal(size=(m.ns, m.ns))
    assert np.allclose(m.P(0, m.P(0, X)), m.P(0, X))
    assert np.allclose(m.P(0, m.P(1, X)), m.P(1, m.P(0, X)))
    ep, c = eigh(m.hop)
    assert np.allclose(m.exc(0), [ep[n]+ep[n+1], 2*ep[n]], atol=1e-9) and ep[n+1] < 3*ep[n]
    G = -c[:, :n]@c[:, :n].T*m.g
    np.fill_diagonal(G, 0)
    alt, cH, cG = (-1.0)**np.arange(N), c[:, H], c[:, H-1]
    s_bu = (alt*cH)@G@(alt*cH)-cH@G@cH-cH**2@m.g@cH**2+2*(alt*cH**2)@m.g@(alt*cH**2)
    s_ag = (alt*cG)@G@(alt*cG)-cH@G@cH-cH**2@m.g@cG**2+(cH*cG)@m.g@(cH*cG)
    fd0 = (m.exc(1e-3)-m.exc(-1e-3))/2e-3
    assert np.allclose(fd0, [s_ag, s_bu], atol=2e-4)
    gap, gcis, wg = [], [], []
    for lam in grid:
        ea, Ca = m.state(AGM, 1, lam)
        gap.append(ea-m.state(BUP, 0, lam)[0])
        wg.append(m.wtt(Ca))
        ehf, minus, plus, tcis = m.cis(lam)
        gcis.append(minus[0][0]-plus[0][0])
    assert gap[0] > 0 > gap[-1] and min(gcis) > 0 and wg[-1] > wg[0]
    lc = brentq(lambda l: np.subtract(*m.exc(l)), 0, 1, xtol=1e-6)
    e0, C0 = m.state(AGM, 0, 1)
    eb, Cb = m.state(BUP, 0, 1)
    et, kt = min((m.state(k, 0, 1)[0], k) for k in m.sec if k[0] == 1)
    assert kt[1] == -1
    sol = fci.direct_spin1.FCI()
    sol.verbose, sol.max_cycle, sol.conv_tol = 0, 300, 1e-11
    emo = np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, m.C, m.C, m.C, m.C, optimize=True)
    assert abs(sol.kernel(m.C.T@h@m.C, emo, N, (n, n), ecore=ec)[0]-e0) < 1e-6
    HF = np.outer(m.U[:, 0], m.U[:, 0])
    Sa, Sb = m.single(minus[1][:, 0]), m.single(plus[1][:, 0])
    assert abs(m.energy(HF, 1)-ehf) < 1e-7
    assert abs(m.energy(Sa, 1)-ehf-minus[0][0]) < 1e-7 and abs(m.energy(Sb, 1)-ehf-plus[0][0]) < 1e-7
    assert abs(m.energy(m.single(minus[1][:, 0], -1), 1)-m.energy(Sa, 1)) < 1e-7
    assert np.allclose(m.labels(Sa), [1, 1]) and np.allclose(m.labels(Sb), [-1, -1])
    agp_cis = min(a for a, x in zip(plus[0], plus[1].T) if m.labels(m.single(x))[0] > 0.5)
    hfs = np.array([np.sum(m.W*(Ca**2-C0**2)), np.sum(m.W*(Cb**2-C0**2))])
    assert np.allclose(hfs, (m.exc(1.001)-m.exc(0.999))/2e-3, atol=1e-4) and hfs[0] < hfs[1]
    kd, wts = m.ix[tuple(range(n-1))+(n,)], []
    for C in (Ca, Cb):
        M = (m.U.T@C@m.U)**2
        assert abs(M.sum()-1) < 1e-9
        wts.append([M[m.level == l].sum() for l in (0, 1, 2)]+[M[m.level > 2].sum(), M[kd, kd]])
    assert wts[0][2]+wts[0][3] > 0.2 and wts[1][1] > wts[0][1]
    ww = [m.wtt(C) for C in (C0, Ca, Cb, HF, Sa)]
    cw = [np.sum(C[m.cov]**2) for C in (C0, Ca, Cb, Sa)]
    assert ww[1] > 1.5*ww[4] and ww[1] > ww[0] and cw[2] < 1e-12 and cw[1] > cw[3]
    ratio = (ea-e0)/(et-e0)
    assert 1.7 < ratio < 2.3
    if N == 4:
        for C, x in zip((C0, Ca, Cb, HF, Sa), ww): assert abs(x-3*C[0, 5]**2) < 1e-9
    print(f'--- N={N}: dim(Sz=0)={m.ns**2}, dim(1Ag-)={m.sec[AGM][1].shape[1]}, lam_c={lc:.3f}')
    print('Hueckel eL eL+1 1Bu 2Ag HH->LL (eV):', row([ep[n], ep[n+1], 2*ep[n], ep[n]+ep[n+1], 4*ep[n]]))
    print('dE/dlam at 0: 2Ag 1Bu diff (eV):', row([s_ag, s_bu, s_ag-s_bu]))
    print('dE/dlam at 1: 2Ag 1Bu diff (eV):', row([hfs[0], hfs[1], hfs[0]-hfs[1]]))
    print('Delta FCI on grid (eV):', row(gap))
    print('Delta CIS on grid (eV):', row(gcis))
    print('wTT(2Ag) FCI on grid:', row(wg))
    print(f'E0 FCI={e0:.3f} eV, E RHF={ehf:.3f} eV')
    print('FCI T1 2Ag- 1Bu+ Ag+ Bu- (eV):',
          row([et-e0, ea-e0, eb-e0, m.state(AGP, 0, 1)[0]-e0, m.state(BUM, 0, 1)[0]-e0]))
    print('CIS T1 2Ag- 1Bu+ Ag+ (eV):', row([tcis, minus[0][0], plus[0][0], agp_cis]))
    print('CIS-FCI 2Ag 1Bu (eV):', row([minus[0][0]-ea+e0, plus[0][0]-eb+e0]),
          '; E(2Ag)/E(T1) FCI CIS:', row([ratio, minus[0][0]/tcis]))
    print('2Ag weights ref S D higher HH->LL:', row(wts[0]))
    print('1Bu weights ref S D higher HH->LL:', row(wts[1]))
    print('wTT FCI 1Ag 2Ag 1Bu, RHF, CIS 2Ag:', row(ww))
    print('covalent weight FCI 1Ag 2Ag 1Bu, CIS 2Ag:', row(cw))

# strong coupling, butadiene: full CI against the two-singlet Heisenberg solution
lam = 200.0
jd, js = 4*TD**2/(lam*(U-but.g[0, 1])), 4*TS**2/(lam*(U-but.g[1, 2]))
D = 2*jd-js/2
eh = np.sqrt(D**2+0.75*js**2)
ex, wl = but.exc(lam), but.wtt(but.state(AGM, 1, lam)[1])
assert abs(ex[0]/eh-1) < 2e-3 and abs(wl-0.5*(1+D/eh)) < 1e-3
assert abs(ex[1]/lam-(U-but.g[0, 1])) < 1e-2
print(f'--- N=4, lam={lam:.0f}: Jd={jd:.5f} eV, Js={js:.5f} eV, D={D:.5f} eV')
print(f'E(2Ag) FCI={ex[0]:.5f} eV, Heisenberg={eh:.5f} eV')
print(f'wTT FCI={wl:.4f}, Heisenberg={0.5*(1+D/eh):.4f}')
print(f'E(1Bu)/lam={ex[1]/lam:.4f} eV, U-gamma12={U-but.g[0, 1]:.4f} eV')

# dimer limit ts = 0, butadiene: at lam = 1 2Ag is the pure triplet pair (at lam <= 0.9
# another 1Ag- state lies below the pair); singles have no triplet-pair part
d = Chain(4, ts=0.0)
ed, Cd = d.state(AGM, 1, 1)
cd = d.cis(1.0)
worst = max(np.linalg.norm(d.P(0, d.P(1, np.outer(d.U[:, a], d.U[:, b]))))
            for a, b in zip(*np.where(d.level == 1)))
assert abs(ed) < 1e-9 and abs(d.wtt(Cd)-1) < 1e-9 and worst < 1e-9
e0d = d.state(AGM, 0, 1)[0]
print(f'--- N=4, ts=0: E0={e0d:.3f} eV, total E(2Ag)={abs(ed):.3f} eV, wTT={d.wtt(Cd):.4f}')
print(f'next 1Ag- total E={d.state(AGM, 2, 1)[0]:.3f} eV, CIS Ag- excitation={cd[1][0][0]:.3f} eV')
print(f'max |P1 P2 single excitation|={worst:.1e}')
print('every check passed')
```

Output:

```
e2=14.3996 eV A, U=11.26 eV, td=2.568 eV, ts=2.232 eV, rd=1.35 A, rs=1.45 A
lam grid: 0.00 0.25 0.50 0.75 1.00
r12 r23 r13 r14 (A): 1.350 1.450 2.425 3.648
gamma12 23 13 14 (eV): 7.744 7.448 5.252 3.725
--- N=4: dim(Sz=0)=36, dim(1Ag-)=9, lam_c=0.863
Hueckel eL eL+1 1Bu 2Ag HH->LL (eV): 1.684 3.916 3.368 5.600 6.736
dE/dlam at 0: 2Ag 1Bu diff (eV): 1.810 2.398 -0.587
dE/dlam at 1: 2Ag 1Bu diff (eV): -0.947 2.655 -3.601
Delta FCI on grid (eV): 2.232 1.840 1.175 0.385 -0.485
Delta CIS on grid (eV): 2.232 2.124 2.083 2.091 2.137
wTT(2Ag) FCI on grid: 0.100 0.273 0.408 0.516 0.605
E0 FCI=-8.024 eV, E RHF=-7.428 eV
FCI T1 2Ag- 1Bu+ Ag+ Bu- (eV): 2.665 5.343 5.827 7.547 10.230
CIS T1 2Ag- 1Bu+ Ag+ (eV): 2.453 7.607 5.470 7.396
CIS-FCI 2Ag 1Bu (eV): 2.265 -0.357 ; E(2Ag)/E(T1) FCI CIS: 2.005 3.102
2Ag weights ref S D higher HH->LL: 0.008 0.427 0.565 0.000 0.357
1Bu weights ref S D higher HH->LL: 0.000 0.972 0.022 0.006 0.000
wTT FCI 1Ag 2Ag 1Bu, RHF, CIS 2Ag: 0.010 0.605 0.000 0.001 0.060
covalent weight FCI 1Ag 2Ag 1Bu, CIS 2Ag: 0.409 0.612 0.000 0.080
--- N=6: dim(Sz=0)=400, dim(1Ag-)=56, lam_c=0.789
Hueckel eL eL+1 1Bu 2Ag HH->LL (eV): 1.281 3.049 2.561 4.330 5.122
dE/dlam at 0: 2Ag 1Bu diff (eV): 2.278 2.456 -0.177
dE/dlam at 1: 2Ag 1Bu diff (eV): -0.644 2.736 -3.380
Delta FCI on grid (eV): 1.769 1.435 0.839 0.121 -0.687
Delta CIS on grid (eV): 1.769 1.760 1.807 1.898 2.022
wTT(2Ag) FCI on grid: 0.045 0.166 0.265 0.355 0.438
E0 FCI=-12.414 eV, E RHF=-11.511 eV
FCI T1 2Ag- 1Bu+ Ag+ Bu- (eV): 2.176 4.361 5.048 6.749 5.337
CIS T1 2Ag- 1Bu+ Ag+ (eV): 2.016 6.654 4.632 6.610
CIS-FCI 2Ag 1Bu (eV): 2.293 -0.415 ; E(2Ag)/E(T1) FCI CIS: 2.004 3.300
2Ag weights ref S D higher HH->LL: 0.013 0.351 0.595 0.040 0.347
1Bu weights ref S D higher HH->LL: 0.000 0.947 0.036 0.017 0.000
wTT FCI 1Ag 2Ag 1Bu, RHF, CIS 2Ag: 0.020 0.438 0.003 0.003 0.041
covalent weight FCI 1Ag 2Ag 1Bu, CIS 2Ag: 0.250 0.340 0.000 0.039
--- N=8: dim(Sz=0)=4900, dim(1Ag-)=485, lam_c=0.735
Hueckel eL eL+1 1Bu 2Ag HH->LL (eV): 1.052 2.471 2.105 3.523 4.210
dE/dlam at 0: 2Ag 1Bu diff (eV): 2.443 2.414 0.029
dE/dlam at 1: 2Ag 1Bu diff (eV): -0.456 2.775 -3.231
Delta FCI on grid (eV): 1.418 1.144 0.616 -0.044 -0.807
Delta CIS on grid (eV): 1.418 1.468 1.582 1.742 1.932
wTT(2Ag) FCI on grid: 0.039 0.137 0.225 0.310 0.390
E0 FCI=-16.812 eV, E RHF=-15.600 eV
FCI T1 2Ag- 1Bu+ Ag+ Bu- (eV): 1.905 3.752 4.560 6.093 4.698
CIS T1 2Ag- 1Bu+ Ag+ (eV): 1.783 6.033 4.101 5.939
CIS-FCI 2Ag 1Bu (eV): 2.280 -0.459 ; E(2Ag)/E(T1) FCI CIS: 1.969 3.383
2Ag weights ref S D higher HH->LL: 0.016 0.302 0.598 0.083 0.333
1Bu weights ref S D higher HH->LL: 0.000 0.920 0.047 0.033 0.000
wTT FCI 1Ag 2Ag 1Bu, RHF, CIS 2Ag: 0.031 0.390 0.011 0.005 0.036
covalent weight FCI 1Ag 2Ag 1Bu, CIS 2Ag: 0.153 0.195 0.000 0.019
--- N=4, lam=200: Jd=0.03751 eV, Js=0.02614 eV, D=0.06195 eV
E(2Ag) FCI=0.06595 eV, Heisenberg=0.06595 eV
wTT FCI=0.9696, Heisenberg=0.9696
E(1Bu)/lam=3.5165 eV, U-gamma12=3.5164 eV
--- N=4, ts=0: E0=-7.344 eV, total E(2Ag)=0.000 eV, wTT=1.0000
next 1Ag- total E=0.355 eV, CIS Ag- excitation=7.461 eV
max |P1 P2 single excitation|=2.8e-17
every check passed
```
